# Why CpCo(CO) Fails Where CpIr(CO) Breaks Alkane C–H Bonds: verification in Python

```python
# Why a cobalt-like CpM(CO) fragment fails to insert into an alkane C-H bond
# while an iridium-like one succeeds.
# Result under test (first order in the coupling between the two new bonds):
#   dE = B_CH - B_MH - B_MC + K/2 + (E_triplet - E_ground)
#   E_triplet - E_singlet = sqrt(delta^2 + K^2) - 3 K
# B: intrinsic pair-bond energies; K: exchange integral of two metal orbitals;
# delta: their level splitting; U: on-site repulsion; t: hopping in a bond.
# Fragment parameters are round model values. Co+ and Ir+ are computed ions.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh, expm
from pyscf import gto, scf

EV_KJ = const.e * const.N_A / 1000.0
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_A = const.physical_constants["Bohr radius"][0] * 1e10


# ---------- d8 ions: spherical fractional-occupation Hartree-Fock ----------
def ion_data(symbol, closed_shells, hydrogen_distance):
    options = dict(atom=symbol + " 0 0 0", basis="def2-tzvp", charge=1,
                   spin=0, verbose=0)
    if symbol == "Ir":
        options["ecp"] = "def2-tzvp"
    mol = gto.M(**options)
    n = mol.nao_nr()
    overlap = mol.intor("int1e_ovlp")
    core = scf.hf.get_hcore(mol)
    eri = mol.intor("int2e").reshape(n, n, n, n)
    coulomb = eri.reshape(n * n, n * n)
    exchange = eri.transpose(0, 2, 1, 3).reshape(n * n, n * n).copy()
    blocks = {}
    for i, label in enumerate(mol.ao_labels(fmt=None)):
        blocks.setdefault((label[2][-1], label[3]), []).append(i)

    def solve(fock):
        density = np.zeros((n, n))
        orbitals = {}
        for (ell, component), index in blocks.items():
            sub = np.ix_(index, index)
            _, vectors = eigh(fock[sub], overlap[sub])
            full = np.zeros((n, vectors.shape[1]))
            full[index] = vectors
            orbitals[(ell, component)] = full
            if ell in closed_shells:
                occupied = full[:, :closed_shells[ell]]
                density += 2.0 * occupied @ occupied.T
            elif ell == "d":
                density += 1.6 * np.outer(full[:, 0], full[:, 0])
        return density, orbitals

    density, orbitals = solve(core)
    change = 1.0
    for _ in range(600):
        j = (coulomb @ density.ravel()).reshape(n, n)
        k = (exchange @ density.ravel()).reshape(n, n)
        new_density, orbitals = solve(core + j - 0.5 * k)
        change = np.max(np.abs(new_density - density))
        if change < 1e-8:
            break
        density = 0.6 * density + 0.4 * new_density
    assert change < 1e-8
    assert abs(np.sum(new_density * overlap) - mol.nelectron) < 1e-7

    d_keys = [key for key in orbitals if key[0] == "d"]
    d_set = np.array([orbitals[key][:, 0] for key in d_keys]).T
    pair_k = []
    for a in range(5):
        for b in range(a):
            pair = np.outer(d_set[:, a], d_set[:, b]).ravel()
            pair_k.append(pair @ coulomb @ pair)
    mean_k = np.mean(pair_k) * HARTREE_EV

    r = np.exp(np.linspace(np.log(1e-4), np.log(40.0), 6000))
    points = np.column_stack([0 * r, 0 * r, r])
    ao = mol.eval_gto("GTOval_sph", points)
    z2_key = [key for key in d_keys if "z^2" in key[1] or key[1] == "z2"][0]
    z2 = orbitals[z2_key][:, 0]
    radial_d = (ao @ z2) ** 2 * 4 * np.pi / 5 * r**2
    s_key = [key for key in orbitals if key[0] == "s"][0]
    valence_s = orbitals[s_key][:, closed_shells["s"]]
    radial_s = (ao @ valence_s) ** 2 * 4 * np.pi * r**2
    assert abs(trapezoid(radial_d, r) - 1) < 1e-4

    def slater(order):
        inner = cumulative_trapezoid(radial_d * r**order, r, initial=0)
        return 2 * trapezoid(radial_d * inner / r**(order + 1), r) * HARTREE_EV

    f2, f4 = slater(2), slater(4)
    assert abs(mean_k - 5 * (f2 + f4) / 98) < 2e-4 * mean_k
    radius_d = trapezoid(radial_d * r, r) * BOHR_A
    radius_s = trapezoid(radial_s * r, r) * BOHR_A
    hydrogen = gto.M(atom=[["H", (0, 0, hydrogen_distance)]], basis="sto-3g",
                     spin=1, verbose=0)
    cross = gto.intor_cross("int1e_ovlp", mol, hydrogen)
    return dict(f2=f2, f4=f4, k=mean_k, rd=radius_d, rs=radius_s,
                s=abs((z2 @ cross)[0]), distance=hydrogen_distance)


ions = {"Co": ion_data("Co", {"s": 3, "p": 2}, 1.5),
        "Ir": ion_data("Ir", {"s": 1, "p": 1}, 1.6)}
assert ions["Co"]["k"] > ions["Ir"]["k"]
assert ions["Co"]["rd"] < ions["Ir"]["rd"]
assert ions["Co"]["rs"] / ions["Co"]["rd"] > ions["Ir"]["rs"] / ions["Ir"]["rd"]
assert ions["Co"]["s"] < ions["Ir"]["s"]

# ---------- four electrons in metal hybrids a, b and orbitals C, H ----------
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
annihilate = []
for position in range(8):
    operator = np.eye(1)
    for site in range(8):
        factor = (parity if site < position else
                  lower if site == position else np.eye(2))
        operator = np.kron(operator, factor)
    annihilate.append(operator)
excite = [[sum(annihilate[2*p+s].T @ annihilate[2*q+s] for s in (0, 1))
           for q in range(4)] for p in range(4)]
raise_spin = sum(annihilate[2*p].T @ annihilate[2*p+1] for p in range(4))
number_up = sum(np.diag(annihilate[2*p].T @ annihilate[2*p]) for p in range(4))
number_down = sum(np.diag(annihilate[2*p+1].T @ annihilate[2*p+1])
                  for p in range(4))
sector_zero = np.where((number_up == 2) & (number_down == 2))[0]
sector_one = np.where((number_up == 3) & (number_down == 1))[0]
spin_squared = (raise_spin.T @ raise_spin)[np.ix_(sector_zero, sector_zero)]


def two_body(p, q, r, s):
    result = excite[p][q] @ excite[r][s]
    return 0.5 * (result - excite[p][s] if q == r else result)


onsite = sum(two_body(p, p, p, p) for p in range(4))
intersite = two_body(0, 0, 1, 1) + two_body(1, 1, 0, 0)
exchange_op = (two_body(0, 1, 0, 1) + two_body(0, 1, 1, 0)
               + two_body(1, 0, 0, 1) + two_body(1, 0, 1, 0))
U = 4.0
B_CH = 4.5


def hopping(bond):
    return 0.5 * np.sqrt(bond * (bond + U))


def hamiltonian(core, bond_h, bond_c, bond_ch, coupled=True):
    k, delta = core if coupled else (0.0, 0.0)
    u_prime = U - 2 * k if coupled else 0.0
    h = np.diag([-U/2 - u_prime + k/2] * 2 + [-U/2] * 2)
    h[0, 1] = h[1, 0] = delta / 2
    h[0, 2] = h[2, 0] = -hopping(bond_c)
    h[1, 3] = h[3, 1] = -hopping(bond_h)
    h[2, 3] = h[3, 2] = -hopping(bond_ch)
    one = sum(h[p, q] * excite[p][q] for p in range(4) for q in range(4))
    return one + U * onsite + u_prime * intersite + k * exchange_op


def lowest_states(matrix):
    zero = matrix[np.ix_(sector_zero, sector_zero)]
    values, vectors = np.linalg.eigh(zero + 100 * spin_squared)
    triplet = np.linalg.eigvalsh(matrix[np.ix_(sector_one, sector_one)])[0]
    return values[0], triplet, vectors[:, 0]


def spin_gap(core):
    return np.hypot(core[1], core[0]) - 3 * core[0]


def reaction(core, bonds):
    singlet, triplet, _ = lowest_states(hamiltonian(core, 0, 0, B_CH))
    assert abs(triplet - singlet - spin_gap(core)) < 1e-8
    product_h = hamiltonian(core, bonds[0], bonds[1], 0)
    product, product_triplet, _ = lowest_states(product_h)
    assert product < product_triplet
    _, _, paired = lowest_states(
        hamiltonian(core, bonds[0], bonds[1], 0, coupled=False))
    sub = product_h[np.ix_(sector_zero, sector_zero)]
    ground = min(singlet, triplet)
    paired_energy = paired @ sub @ paired - ground
    formula = B_CH - sum(bonds) + core[0]/2 + max(spin_gap(core), 0.0)
    assert abs(paired_energy - formula) < 1e-8
    assert product - ground <= formula + 1e-10
    return product - ground, formula, product - singlet


cores = {"Co": (0.45, 1.0), "Ir": (0.28, 1.5)}          # K, delta in eV
bonds = {"Co": (2.4, 1.7), "Ir": (3.3, 2.7)}            # M-H, M-C in eV
threshold = (0.45, np.sqrt(8) * 0.45)
s_edge, t_edge, _ = lowest_states(hamiltonian(threshold, 0, 0, B_CH))
assert abs(s_edge - t_edge) < 1e-8
energy = {(c, b): reaction(cores[c], bonds[b]) for c in cores for b in bonds}
assert spin_gap(cores["Co"]) < 0 < spin_gap(cores["Ir"])
assert energy["Co", "Co"][0] > 0 > energy["Ir", "Ir"][0]
assert energy["Co", "Co"][2] > 0
assert energy["Co", "Ir"][0] < 0 < energy["Ir", "Co"][0]

# ---------- alkane donor and metal acceptor with overlap ----------
donor, acceptor, wh_factor, contact_overlap = -12.0, -7.0, 1.75, 0.20


def level_shifts(s):
    h = wh_factor * s * (donor + acceptor) / 2
    values = eigh([[donor, h], [h, acceptor]], [[1, s], [s, 1]],
                  eigvals_only=True)
    exact = values - np.array([donor, acceptor])
    gap = acceptor - donor
    estimate = np.array([-(h - donor*s)**2 / gap, (h - acceptor*s)**2 / gap])
    return exact, estimate


small_exact, small_estimate = level_shifts(0.02)
assert np.allclose(small_exact, small_estimate, rtol=0.01, atol=0)
shifts, shift_estimate = level_shifts(contact_overlap)
two_electron = 2 * shifts[0]
three_electron = two_electron + shifts[1]
assert two_electron < 0 < three_electron

# ---------- free energies and kinetics ----------
temperature = 298.15
entropy_loss = 60.0                                    # J/(mol K)
kt = const.k * temperature / const.e
entropy_cost = temperature * entropy_loss / 1000 / EV_KJ
capture_rate = 1e6                                     # 1/s


def free_energies(core, bond):
    gap = spin_gap(cores[core])
    degeneracy_cost = kt * np.log(3) if gap < 0 else 0.0
    common = entropy_cost + degeneracy_cost
    complex_g = max(-gap, 0.0) + two_electron + common
    return complex_g, energy[core, bond][0] + common


def rate_matrix(complex_g, product_g, crossing, barrier):
    k1 = crossing * min(1, np.exp(-complex_g / kt))
    k2 = crossing * min(1, np.exp(complex_g / kt))
    top = max(complex_g, product_g) + barrier
    attempt = const.k * temperature / const.h
    k3 = attempt * np.exp(-(top - complex_g) / kt)
    k4 = attempt * np.exp(-(top - product_g) / kt)
    matrix = np.array([[-k1 - capture_rate, k2, 0],
                       [k1, -k2 - k3, k4], [0, k3, -k4]])
    return matrix, k1, k2, k3


def product_yield(core, bond, crossing):
    matrix, k1, k2, k3 = rate_matrix(*free_energies(core, bond), crossing, 0.2)
    propagated = expm(matrix * 1e-4)[2, 0]
    formula = k1 * k3 / (k1 * k3 + capture_rate * (k2 + k3))
    assert abs(propagated - formula) < 2e-3
    return propagated


g_co = free_energies("Co", "Co")
g_ir = free_energies("Ir", "Ir")
assert g_co[0] > 0 > g_ir[0] and g_co[1] > 0 > g_ir[1]
bound = np.exp(-g_co[1] / kt)
peaks = {}
for crossing in (1e8, 1e10, 1e12):
    for barrier in (0.0, 0.2):
        matrix = rate_matrix(*g_co, crossing, barrier)[0]
        root = np.exp(-np.array([0.0, *g_co]) / (2 * kt))
        symmetric = matrix * root[None, :] / root[:, None]
        values, vectors = np.linalg.eigh((symmetric + symmetric.T) / 2)
        peaks[crossing, barrier] = max(
            root[2] * np.sum(vectors[2] * np.exp(values * time) * vectors[0])
            for time in np.logspace(-13, -5, 300))
assert max(peaks.values()) <= bound * (1 + 1e-5)
assert max(peaks.values()) > 0.9 * bound
yield_ir = product_yield("Ir", "Ir", 1e10)
yield_mixed = {x: product_yield("Co", "Ir", x) for x in (1e8, 1e10, 1e12)}
assert yield_ir > 0.9 and yield_mixed[1e12] > yield_mixed[1e8]

# ---------- size of neglected effects, from rough inputs ----------
spin_orbit = {"Co": 0.06, "Ir": 0.45}                  # eV
so_lowering = {m: np.hypot(spin_gap(cores[m])/2, spin_orbit[m])
               - abs(spin_gap(cores[m]))/2 for m in cores}
stretch_ch, stretch_mh = 3000.0, 2000.0                # 1/cm
zero_point = (0.5 * const.h * const.c * 100
              * (stretch_mh - stretch_ch) / const.e)
assert g_co[1] + zero_point > 0
assert g_ir[1] + so_lowering["Ir"] < 0

for m in ("Co", "Ir"):
    x = ions[m]
    print(f"{m}+ d8: F2 = {x['f2']:.3f} eV, F4 = {x['f4']:.3f} eV")
    print(f"{m}+ mean d-d exchange = {x['k']:.3f} eV")
    print(f"{m}+ mean radius: d = {x['rd']:.3f}, s = {x['rs']:.3f} angstrom")
    print(f"{m}+ s/d radius ratio = {x['rs']/x['rd']:.3f}")
    print(f"{m} d-H 1s overlap at {x['distance']:.1f} angstrom = {x['s']:.3f}")
print(f"Model U = {U:.1f} eV, C-H bond B = {B_CH:.1f} eV")
for m in ("Co", "Ir"):
    print(f"{m}-like K = {cores[m][0]:.2f}, delta = {cores[m][1]:.2f} eV")
    print(f"{m}-like B(M-H) = {bonds[m][0]:.1f}, B(M-C) = {bonds[m][1]:.1f} eV")
    print(f"{m}-like E_T - E_S = {spin_gap(cores[m]):.3f} eV")
    exact, first, from_singlet = energy[m, m]
    print(f"{m}-like dE first order = {first:.3f} eV")
    print(f"{m}-like dE full = {exact:.3f} eV = {exact*EV_KJ:.1f} kJ/mol")
    print(f"{m}-like remainder = {exact-first:.3f} eV")
    print(f"{m}-like dE from singlet = {from_singlet:.3f} eV")
print(f"Triplet threshold delta/K = {threshold[1]/threshold[0]:.3f}")
print(f"Co core with Ir bonds: dE = {energy['Co', 'Ir'][0]:.3f} eV")
print(f"Ir core with Co bonds: dE = {energy['Ir', 'Co'][0]:.3f} eV")
print(f"Donor = {donor:.1f}, acceptor = {acceptor:.1f} eV")
print(f"Contact overlap = {contact_overlap:.2f}, H factor = {wh_factor:.2f}")
print(f"Exact level shifts = {shifts[0]:.3f}, {shifts[1]:.3f} eV")
print(f"Second-order shifts = {shift_estimate[0]:.3f}, "
      f"{shift_estimate[1]:.3f} eV")
print(f"Contact energy, two electrons = {two_electron:.3f} eV")
print(f"Contact energy, three electrons = {three_electron:.3f} eV")
print(f"T = {temperature:.2f} K, kT = {kt:.5f} eV")
print(f"Entropy loss = {entropy_loss:.0f} J/(mol K), cost = "
      f"{entropy_cost:.3f} eV")
print(f"Triplet degeneracy cost = {kt*np.log(3):.3f} eV")
print(f"Co-like dG: sigma complex = {g_co[0]:.3f}, product = {g_co[1]:.3f} eV")
print(f"Ir-like dG: sigma complex = {g_ir[0]:.3f}, product = {g_ir[1]:.3f} eV")
print(f"CO capture rate = {capture_rate:.1e} 1/s; usual barrier = 0.2 eV")
print(f"Co-like product fraction bound = {bound:.3e}")
for rate in (1e8, 1e10, 1e12):
    print(f"Co-like peak fraction, crossing {rate:.0e} 1/s, barrier 0.2 eV = "
          f"{peaks[rate, 0.2]:.3e}")
print(f"Largest Co-like peak, all rates and barriers = "
      f"{max(peaks.values()):.3e}")
print(f"Ir-like product yield, entry prefactor 1e10 1/s = {yield_ir:.5f}")
for rate, value in yield_mixed.items():
    print(f"Co core, Ir bonds: yield at crossing {rate:.0e} 1/s = {value:.4f}")
print(f"Rough spin-orbit couplings Co, Ir = {spin_orbit['Co']:.2f}, "
      f"{spin_orbit['Ir']:.2f} eV")
print(f"Spin-orbit lowering of fragment Co, Ir = {so_lowering['Co']:.3f}, "
      f"{so_lowering['Ir']:.3f} eV")
print(f"Rough C-H, M-H stretches = {stretch_ch:.0f}, {stretch_mh:.0f} 1/cm")
print(f"Stretch zero-point change = {zero_point:.3f} eV")
print("checks complete")
```

Running it gives:

```
Co+ d8: F2 = 10.189 eV, F4 = 6.273 eV
Co+ mean d-d exchange = 0.840 eV
Co+ mean radius: d = 0.596, s = 1.832 angstrom
Co+ s/d radius ratio = 3.072
Co d-H 1s overlap at 1.5 angstrom = 0.182
Ir+ d8: F2 = 7.581 eV, F4 = 4.946 eV
Ir+ mean d-d exchange = 0.639 eV
Ir+ mean radius: d = 0.922, s = 1.731 angstrom
Ir+ s/d radius ratio = 1.877
Ir d-H 1s overlap at 1.6 angstrom = 0.272
Model U = 4.0 eV, C-H bond B = 4.5 eV
Co-like K = 0.45, delta = 1.00 eV
Co-like B(M-H) = 2.4, B(M-C) = 1.7 eV
Co-like E_T - E_S = -0.253 eV
Co-like dE first order = 0.625 eV
Co-like dE full = 0.503 eV = 48.5 kJ/mol
Co-like remainder = -0.122 eV
Co-like dE from singlet = 0.249 eV
Ir-like K = 0.28, delta = 1.50 eV
Ir-like B(M-H) = 3.3, B(M-C) = 2.7 eV
Ir-like E_T - E_S = 0.686 eV
Ir-like dE first order = -0.674 eV
Ir-like dE full = -0.877 eV = -84.6 kJ/mol
Ir-like remainder = -0.203 eV
Ir-like dE from singlet = -0.877 eV
Triplet threshold delta/K = 2.828
Co core with Ir bonds: dE = -1.392 eV
Ir core with Co bonds: dE = 1.002 eV
Donor = -12.0, acceptor = -7.0 eV
Contact overlap = 0.20, H factor = 1.75
Exact level shifts = -0.155, 0.749 eV
Second-order shifts = -0.171, 0.741 eV
Contact energy, two electrons = -0.310 eV
Contact energy, three electrons = 0.439 eV
T = 298.15 K, kT = 0.02569 eV
Entropy loss = 60 J/(mol K), cost = 0.185 eV
Triplet degeneracy cost = 0.028 eV
Co-like dG: sigma complex = 0.157, product = 0.716 eV
Ir-like dG: sigma complex = -0.125, product = -0.691 eV
CO capture rate = 1.0e+06 1/s; usual barrier = 0.2 eV
Co-like product fraction bound = 7.771e-13
Co-like peak fraction, crossing 1e+08 1/s, barrier 0.2 eV = 7.402e-13
Co-like peak fraction, crossing 1e+10 1/s, barrier 0.2 eV = 7.730e-13
Co-like peak fraction, crossing 1e+12 1/s, barrier 0.2 eV = 7.730e-13
Largest Co-like peak, all rates and barriers = 7.754e-13
Ir-like product yield, entry prefactor 1e10 1/s = 0.99990
Co core, Ir bonds: yield at crossing 1e+08 1/s = 0.1762
Co core, Ir bonds: yield at crossing 1e+10 1/s = 0.8203
Co core, Ir bonds: yield at crossing 1e+12 1/s = 0.8514
Rough spin-orbit couplings Co, Ir = 0.06, 0.45 eV
Spin-orbit lowering of fragment Co, Ir = 0.013, 0.223 eV
Rough C-H, M-H stretches = 3000, 2000 1/cm
Stretch zero-point change = -0.062 eV
checks complete
```
